# Baliga resistance of a 10 kV gallium oxide layer, with freeze-out: a numerical check

```python
"""Ideal drift-layer resistance of a 10 kV beta-Ga2O3 device.

Result under test: R = 4 V^2 / (eps mu Ec^3) for a uniformly doped layer
whose triangular field just reaches its far side at blocking voltage V.
R: resistance times area; eps: permittivity; mu: electron mobility;
Ec: assumed critical field; W: thickness; N: donor density.
Also tested: the punch-through minimum, 27/32 of R, and the formulas used
to size freeze-out, heating and tunnelling.
Lengths are in cm and fields in V/cm unless a name or comment says SI.
Material inputs beyond V, eps, mu and Ec are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q, hbar, kB = sc.e, sc.hbar, sc.k
V, eps_r, mu, Ec = 1.0e4, 10.0, 150.0, 8.0e6
eps = eps_r * sc.epsilon_0 / 100.0
mass_ratio, gap, donor_depth, phonon = 0.28, 4.8, 0.040, 0.044
mass = mass_ratio * sc.m_e
T_room, T_hot = 300.0, 425.0


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Ideal design formulas
W = 2 * V / Ec
N = eps * Ec**2 / (2 * q * V)
R = 4 * V**2 / (eps * mu * Ec**3)
W_pt = 1.5 * V / Ec
R_pt = 27 * V**2 / (8 * eps * mu * Ec**3)
N_pt = W_pt / (q * mu * R_pt)


# Independent design from a finite-difference Poisson equation
def boundary_fields(doping, width, points=201):
    h = width / (points - 1)
    inner = points - 2
    bands = np.ones((3, inner))
    bands[1] = -2.0
    source = np.full(inner, -h**2 * q * doping / eps)
    source[-1] -= V
    p = np.concatenate(([0.0], solve_banded((1, 1), bands, source), [V]))
    junction = (-3 * p[0] + 4 * p[1] - p[2]) / (2 * h)
    far_side = (3 * p[-1] - 4 * p[-2] + p[-3]) / (2 * h)
    return junction, far_side


def allowed_doping(width, limit):
    return brentq(lambda d: boundary_fields(d, width)[0] - limit,
                  0.0, 1e18, rtol=1e-12)


def triangular_design(limit):
    def far_field(scaled):
        width = scaled * V / limit
        return boundary_fields(allowed_doping(width, limit), width)[1] / limit
    width = brentq(far_field, 1.2, 3.0) * V / limit
    doping = allowed_doping(width, limit)
    return width, doping, width / (q * mu * doping)


W_num, N_num, R_num = triangular_design(Ec)
assert close(W_num, W, 1e-6)
assert close(N_num, N, 1e-6)
assert close(R_num, R, 1e-6)
assert abs(R * 1e3 - 5.9) < 0.05
R_half_field = triangular_design(Ec / 2)[2]
assert close(R_half_field / R_num, 8.0, 1e-5)


def scaled_resistance(scaled):
    width = scaled * V / Ec
    return width / (q * mu * allowed_doping(width, Ec)) / R


best = minimize_scalar(scaled_resistance, bounds=(1.05, 1.95),
                       method="bounded", options={"xatol": 1e-6})
assert close(best.x * V / Ec, W_pt, 1e-3)
assert close(best.fun * R, R_pt, 1e-6)
far_field_pt = boundary_fields(N_pt, W_pt)[1]
assert close(far_field_pt, Ec / 3, 1e-6)
assert scaled_resistance(1.95) > best.fun

# Donor freeze-out: closed formula against Fermi-Dirac neutrality
kT = kB * T_room / q
Nc = 2 * (mass * kB * T_room / (2 * np.pi * hbar**2))**1.5 * 1e-6
K = Nc / 2 * np.exp(-donor_depth / kT)
electrons = K / 2 * (np.sqrt(1 + 4 * N / K) - 1)
ionised = electrons / N


def band_density(eta):
    prefactor = (2 * mass * kB * T_room / hbar**2)**1.5 / (2 * np.pi**2)
    integral = quad(lambda t: 2 * t**2 / (1 + np.exp(t**2 - eta)),
                    0, 8, epsabs=0, epsrel=1e-9)[0]
    return prefactor * integral * 1e-6


eta = brentq(lambda e: band_density(e) / N
             - 1 / (1 + 2 * np.exp(e + donor_depth / kT)), -15, 0)
assert close(band_density(eta) / N, ionised, 1e-3)


# Phonon occupation, with mobility taken as its inverse
def occupation(T):
    return 1 / np.expm1(phonon * q / (kB * T))


levels = np.arange(400)
for T in (T_room, T_hot):
    weights = np.exp(-levels * phonon * q / (kB * T))
    assert close(np.sum(levels * weights) / np.sum(weights),
                 occupation(T), 1e-10)
hot_factor = occupation(T_hot) / occupation(T_room)


# Tunnelling exponents; barriers in eV, fields in V/cm
def triangle_exponent(barrier, field):
    return (4 * np.sqrt(2 * mass) * (barrier * q)**1.5
            / (3 * hbar * q * field * 100))


def two_band_exponent(field, transverse=0.0):
    base = (np.pi * np.sqrt(2 * mass) * (gap * q)**1.5
            / (4 * hbar * q * field * 100))
    return base * (1 + 4 * transverse / gap)


phi = 1.2
length_SI = phi / (Ec * 100)
action = 2 * quad(lambda x: np.sqrt(max(0.0, 2 * mass * q
                  * (phi - Ec * 100 * x))) / hbar, 0, length_SI)[0]
assert close(action, triangle_exponent(phi, Ec), 1e-6)
for transverse in (0.0, 0.1):
    half = np.sqrt(gap * (gap / 4 + transverse))
    area = quad(lambda e: np.sqrt(max(0.0, e * (1 - e / gap) + transverse)),
                gap / 2 - half, gap / 2 + half)[0]
    action = 2 * np.sqrt(2 * mass * q) / (hbar * Ec * 100) * area
    assert close(action, two_band_exponent(Ec, transverse), 1e-6)

# Current prefactor in A/(cm2 eV2)
supply = q * mass / (2 * np.pi**2 * hbar**3) * q**2 * 1e-4
fermi_depth = 5.0


def contact_current(barrier, field):
    return supply * quad(lambda u: u * np.exp(
        -triangle_exponent(barrier + u, field)), 0, fermi_depth,
        epsabs=0, epsrel=1e-8, limit=200)[0]


J_contact = contact_current(phi, Ec)
# Momentum-space sum over occupied metal states, in SI
nodes, weights = np.polynomial.legendre.leggauss(100)
kF = np.sqrt(2 * mass * fermi_depth * q) / hbar
J_momentum = 0.0
for kz, wz in zip(kF * (nodes + 1) / 2, kF * weights / 2):
    kt_max = np.sqrt(kF**2 - kz**2)
    kt = kt_max * (nodes + 1) / 2
    states = np.sum(2 * np.pi * kt * kt_max * weights / 2)
    depth = fermi_depth - (hbar * kz)**2 / (2 * mass * q)
    J_momentum += (wz * states * hbar * kz / mass
                   * np.exp(-triangle_exponent(phi + depth, Ec)))
J_momentum *= 2 * q / (2 * np.pi)**3 * 1e-4
assert close(J_momentum, J_contact, 1e-5)

leak_limit = 1e-3
field_contact = brentq(lambda f: np.log(contact_current(phi, f) / leak_limit),
                       1e6, Ec)
barrier_needed = brentq(lambda b: np.log(contact_current(b, Ec) / leak_limit),
                        phi, 4.5)
R_contact = triangular_design(field_contact)[2]
image_lowering = np.sqrt(q * Ec / (4 * np.pi * eps))


# Two-band current generated in the triangular field
def bulk_density(x):
    field = Ec * (1 - x / W)
    if field < 0.05 * Ec:
        return 0.0
    S = two_band_exponent(field)
    return supply * field * gap / (4 * S) * np.exp(-S)


J_bulk = quad(bulk_density, 0, 0.8 * W, epsabs=0, epsrel=1e-8, limit=200)[0]
S_two, S_one = two_band_exponent(Ec), triangle_exponent(gap, Ec)

# Other device-level estimates
substrate_cm, substrate_rho, kappa = 0.03, 0.010, 0.15
R_sub = substrate_cm * substrate_rho
J_on, turn_on, built_in, edge = 100.0, 1.0, 1.0, 0.80
heat = J_on**2 * R + J_on * turn_on
rise = heat * substrate_cm / kappa
W_zero_bias = np.sqrt(2 * eps * built_in / (q * N))


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Blocking voltage", V / 1e3, "kV")
show("Relative permittivity", eps_r, "")
show("Permittivity", eps, "F/cm")
show("Electron mobility", mu, "cm2/Vs")
show("Assumed critical field", Ec / 1e6, "MV/cm")
show("Triangular design thickness", W * 1e4, "um")
show("Triangular design doping", N, "cm^-3")
show("Ideal resistance, formula", R * 1e3, "mohm cm2")
show("Ideal resistance, Poisson solver", R_num * 1e3, "mohm cm2")
show("Punch-through thickness", W_pt * 1e4, "um")
show("Punch-through doping", N_pt, "cm^-3")
show("Punch-through far-side field", far_field_pt / 1e6, "MV/cm")
show("Punch-through resistance", R_pt * 1e3, "mohm cm2")
show("Punch-through / triangular resistance", R_pt / R, "")
for trial in (4e6, 6e6):
    show(f"Resistance if critical field is {trial/1e6:.0f} MV/cm",
         triangular_design(trial)[2] * 1e3, "mohm cm2")
show("Effective mass, rough", mass_ratio, "electron masses")
show("Donor depth, rough", donor_depth * 1e3, "meV")
show("Band density Nc at 300 K", Nc, "cm^-3")
show("Ionised donor fraction at 300 K", ionised, "", ".3f")
show("Resistance with freeze-out", R / ionised * 1e3, "mohm cm2", ".3g")
show("Effective phonon energy, rough", phonon * 1e3, "meV")
show("Hot operating temperature", T_hot, "K")
show("Hot / room resistance", hot_factor, "", ".3g")
show("Hot resistance, full ionisation", R * hot_factor * 1e3, "mohm cm2", ".3g")
show("Substrate thickness", substrate_cm * 1e4, "um")
show("Substrate resistivity", substrate_rho * 1e3, "mohm cm")
show("Substrate resistance", R_sub * 1e3, "mohm cm2")
show("Edge efficiency", edge, "")
show("Resistance with edge derating", R / edge**2 * 1e3, "mohm cm2", ".3g")
show("Built-in voltage, rough", built_in, "V")
show("Zero-bias depletion width", W_zero_bias * 1e4, "um", ".3g")
show("On-state current density", J_on, "A/cm2")
show("Drift-layer voltage drop", J_on * R, "V", ".3g")
show("On-state drift field", J_on * R / W, "V/cm", ".3g")
show("Diode turn-on voltage, rough", turn_on, "V")
show("Heat flux", heat, "W/cm2", ".3g")
show("Thermal conductivity, rough", kappa, "W/(cm K)")
show("Temperature rise across substrate", rise, "K", ".2g")
show("Schottky barrier, rough", phi, "eV")
show("Metal Fermi depth in model", fermi_depth, "eV")
show("Contact exponent at critical field", triangle_exponent(phi, Ec), "", ".3g")
show("Contact tunnelling at critical field", J_contact, "A/cm2", ".2g")
show("Chosen leakage limit", leak_limit * 1e3, "mA/cm2")
show("Contact field at leakage limit", field_contact / 1e6, "MV/cm", ".3g")
show("Resistance at that field", R_contact * 1e3, "mohm cm2", ".3g")
show("Barrier needed at critical field", barrier_needed, "eV", ".3g")
show("Omitted image lowering", image_lowering, "eV", ".2g")
show("Band gap, rough", gap, "eV")
show("Bulk exponent, two-band", S_two, "", ".3g")
show("Bulk exponent, one-band triangle", S_one, "", ".3g")
show("Bulk transmission, two-band", np.exp(-S_two), "", ".1e")
show("Bulk transmission, one-band", np.exp(-S_one), "", ".1e")
show("Bulk tunnelling current, two-band", J_bulk, "A/cm2", ".1g")
print("done: every assertion held")
```

Running it gives:

```
Blocking voltage: 10 kV
Relative permittivity: 10
Permittivity: 8.854e-13 F/cm
Electron mobility: 150 cm2/Vs
Assumed critical field: 8 MV/cm
Triangular design thickness: 25 um
Triangular design doping: 1.768e+16 cm^-3
Ideal resistance, formula: 5.882 mohm cm2
Ideal resistance, Poisson solver: 5.882 mohm cm2
Punch-through thickness: 18.75 um
Punch-through doping: 1.572e+16 cm^-3
Punch-through far-side field: 2.667 MV/cm
Punch-through resistance: 4.963 mohm cm2
Punch-through / triangular resistance: 0.8438
Resistance if critical field is 4 MV/cm: 47.06 mohm cm2
Resistance if critical field is 6 MV/cm: 13.94 mohm cm2
Effective mass, rough: 0.28 electron masses
Donor depth, rough: 40 meV
Band density Nc at 300 K: 3.718e+18 cm^-3
Ionised donor fraction at 300 K: 0.959
Resistance with freeze-out: 6.13 mohm cm2
Effective phonon energy, rough: 44 meV
Hot operating temperature: 425 K
Hot / room resistance: 1.93
Hot resistance, full ionisation: 11.3 mohm cm2
Substrate thickness: 300 um
Substrate resistivity: 10 mohm cm
Substrate resistance: 0.3 mohm cm2
Edge efficiency: 0.8
Resistance with edge derating: 9.19 mohm cm2
Built-in voltage, rough: 1 V
Zero-bias depletion width: 0.25 um
On-state current density: 100 A/cm2
Drift-layer voltage drop: 0.588 V
On-state drift field: 235 V/cm
Diode turn-on voltage, rough: 1 V
Heat flux: 159 W/cm2
Thermal conductivity, rough: 0.15 W/(cm K)
Temperature rise across substrate: 32 K
Schottky barrier, rough: 1.2 eV
Metal Fermi depth in model: 5 eV
Contact exponent at critical field: 5.94
Contact tunnelling at critical field: 1.9e+05 A/cm2
Chosen leakage limit: 1 mA/cm2
Contact field at leakage limit: 2.12 MV/cm
Resistance at that field: 317 mohm cm2
Barrier needed at critical field: 3.06 eV
Omitted image lowering: 0.34 eV
Band gap, rough: 4.8 eV
Bulk exponent, two-band: 28
Bulk exponent, one-band triangle: 47.5
Bulk transmission, two-band: 7.0e-13
Bulk transmission, one-band: 2.3e-21
Bulk tunnelling current, two-band: 0.09 A/cm2
done: every assertion held
```
